# Formal polarization of an inversion-symmetric chain of alternating charges

**Question**

I am reading about ferroelectric GeTe, a relative of the phase-change memory alloys. The undistorted rocksalt structure has inversion symmetry. Polarization is a vector, inversion reverses it, and so I concluded that its formal polarization must be zero. But for the simplest model, charges $+e$ and $-e$ alternating at equal spacing, I take one ion of each kind and get a dipole that is not zero. If I cut the cell through the middle of an ion, I do get zero. Which answer is right, and does it matter for the polarization that is switched?

**Answer**

The symmetry argument assumes that formal polarization is a single number. In a periodic crystal it is a set of numbers, and inversion constrains the set.

**The set of values**

Let the chain have repeat length $a$ and be neutral and insulating, with charges $q_i$ that are integer multiples of $e>0$. Define the dipole per length

$$P=\frac1a\sum_i q_i x_i ,$$

where the sum takes one periodic image of each charge in the cell. In one dimension $P$ has the unit of charge. Moving the origin by $s$ changes $P$ by $-(s/a)\sum_i q_i=0$, so the origin is irrelevant. The choice of image is not: replacing $x_i$ by $x_i+na$ changes $P$ by $nq_i$. With unit charges present, the values form

$$S=\{P_0+ne\},\qquad n=0,\pm1,\pm2,\ldots$$

The spacing $e$ is the polarization quantum.

Invert the crystal about a point $c$, so that $x_i\to 2c-x_i$. The new dipole is

$$\frac1a\sum_i q_i(2c-x_i)=-P ,$$

because neutrality removes the term in $c$. If the crystal is inversion symmetric, the inverted crystal is the same crystal with other images selected, so $-P_0$ also belongs to $S$:

$$-P_0=P_0+ne\quad\Rightarrow\quad P_0=-\frac{ne}{2}.$$

Even $n$ gives the set $\{0,\pm e,\ldots\}$ and odd $n$ gives $\{\pm e/2,\pm3e/2,\ldots\}$. Both sets equal their own negatives.

For your chain, put $+e$ at $0$ and $-e$ at $a/2$:

$$P_0=\frac1a\left[e\cdot0-e\,\frac a2\right]=-\frac e2 .$$

The allowed values are therefore the half-integer multiples of $e$, and zero is not among them. A doubled cell agrees: $e(0-\tfrac12+1-\tfrac32)a/(2a)=-e/2$.

To classify another symmetric chain that contains unit charges, put the origin on an inversion centre. Charges at $x$ and $-x$ are equal and cancel, and a charge at the origin contributes nothing. A charge $Q_h$ at the other centre, $a/2$, contributes $Q_h/2$. The half offset thus occurs when $Q_h/e$ is odd. Neutrality gives the charge at the origin the same parity, so either centre may be used. Without inversion there is no such restriction: with $-e$ at $0.3a$, the offset is $-0.3e$, equivalent to $0.7e$.

**Why the cut ion gives zero**

Your symmetric cell contains $-e/2$ at each end and $+e$ in the middle. Its dipole is zero, but half an ion is not a charge that can be assigned to an image. You have computed the dipole of a piece of charge density,

$$D(s)=\int_s^{s+a}x\rho(x)\,dx .$$

Since $\rho(s+a)=\rho(s)$, its derivative is

$$\frac{dD}{ds}=(s+a)\rho(s+a)-s\rho(s)=a\rho(s).$$

It changes whenever the cut passes through charge. If the ions are Gaussians of rms width $0.04a$, numerical integration gives $D/a=-0.500e$ for the midway cut at $s=-a/4$ (with $+e$ at $x=0$) and zero for a cut through an ion centre. For width $0.15a$ the midway cut gives $-0.404e$. The density in a cell does not by itself fix the formal polarization; one must also know how the charge divides into integer units.

**Where the half quantum appears**

Take a long neutral chain that starts with $+e$ at $x=0$ and ends with $-e$. To define the charge of its left end, use a smooth weight $f(x)$ that equals 1 near that end and falls slowly to 0 deep inside. Grouping the ions in pairs,

$$Q_L=e\sum_j\left[f(ja)-f\!\left(ja+\tfrac a2\right)\right]
\simeq-\frac e2\sum_j a f'(ja)
\simeq-\frac e2\int f'\,dx=\frac e2 .$$

The integral is $0-1$. This is the surface charge $-P$ expected at a left end for $P=-e/2$. The right end carries $-e/2$.

This finite chain is not inversion symmetric, since its ends differ. A finite chain with $+e$ at both ends is symmetric, but it has one extra positive ion: each end carries $+e/2$ and the total is $+e$. Neither case conflicts with symmetry.

**Covalent bonding does not remove the offset**

Real ions share electrons, so consider cores $+e$ at sites A ($x=0$), cores of zero charge at sites B ($x=a/2$), and one spinless electron per cell. The site energies are $+\Delta$ on A and $-\Delta$ on B, with $\Delta>0$, and the hopping is $t$. With $\theta=ka/2$,

$$H=\begin{pmatrix}\Delta&2t\cos\theta\\2t\cos\theta&-\Delta\end{pmatrix},\qquad E=\sqrt{\Delta^2+4t^2\cos^2\theta},$$

and the bands are $\pm E$. In the filled band the weight $w_k$ on A obeys $w_k-(1-w_k)=-\Delta/E$, so $w_k=\tfrac12(1-\Delta/E)$. For $t=2$ eV and $\Delta=1$ eV its average over $k$ is $w=0.28$. The static charge of A is then $0.72e$, not $e$.

It is tempting to insert $\pm0.72e$ into the point-ion formula and obtain $-0.36e$. That value is not allowed. A filled band is a sum of localized Wannier functions, each carrying one whole electron, so the electrons enter through their centre $X$:

$$P=\frac{e\cdot0-eX}{a}.$$

Inversion about A sends $X$ to $-X$, which must equal $X$ up to a multiple of $a$. Hence $X=0$ or $a/2$, modulo $a$. At $t=0$ the electron sits on B and $X=a/2$. As $t$ grows, the gap stays at least $2\Delta$, so $X$ varies continuously and cannot jump to the other value. The offset remains $e/2$. Diagonalizing an open chain of 160 cells and applying a smooth weight gives an end charge of $0.500e$, despite the fractional static charges.

Reversing the sign of $\Delta$ at fixed $t$ closes the gap at $\Delta=0$. The electron then belongs to A, $X=0$, and the set contains zero. The class can change there because the chain has passed through a metallic state.

**What inversion does forbid**

Displace the A sublattice by $u$ along an insulating path and follow one branch, $P(u)=-e/2+\Delta P(u)$ with $\Delta P(0)=0$. Inversion turns the crystal with $u$ into the crystal with $-u$, so $e/2-\Delta P(u)$ is an allowed value for $-u$. Subtracting one quantum gives $-e/2-\Delta P(u)$, which joins the same branch at $u=0$. Therefore

$$\Delta P(-u)=-\Delta P(u).$$

The spontaneous polarization, measured from the symmetric state, vanishes at $u=0$. The switched polarization is $2\Delta P(u)$, from which the half quantum has cancelled.

**Numbers for a GeTe-like crystal**

Along [111], rocksalt is an equally spaced stack of oppositely charged planes. Take a cubic lattice constant $a_c=0.60$ nm. The cell volume is $\Omega=a_c^3/4=0.054$ nm³, neighbouring planes of like ions are $a_c/\sqrt3=0.346$ nm apart, and the area per ion in a plane is $A=0.054/0.346=0.156$ nm².

The formal charges are $\pm2e$. In a nonmagnetic insulator the electrons move in spin pairs, and the Ge and Te cores have even charges ($+4e$ and $+6e$), so the unit moved is $2e$:

$$\frac{2e}{A}\simeq206\ \mu\text{C/cm}^2,\qquad P_0=-\frac{2e}{\Omega}\,\frac{a_c}{2\sqrt3}=-\frac eA\simeq-103\ \mu\text{C/cm}^2 .$$

The offset is again half a quantum. If single electrons could be moved independently, the quantum would be $e/A$ and the set would contain zero, so the convention has to be stated.

Now shift Ge by $u=0.030$ nm along [111]. Rigid ions give $\Delta P=2eu/\Omega\simeq18\ \mu$C/cm². To include electron transfer, let the p electrons form three crossing chains along the cubic axes, each with one spin pair per cell and the $t$ and $\Delta$ above. The s electrons ride with their atoms, leaving charges $+2e$ on Ge and $+4e$ on Te. With Te fixed at $a_c/2$ and Ge shifted by $u_x=u/\sqrt3=0.0173$ nm, the $x$ dipole of a cell is

$$p_x=e\left[2u_x+4\frac{a_c}2-2X-4\left(\frac{a_c}2+wu_x\right)\right]
=e\left[2u_x-2X-4wu_x\right].$$

The last term comes from the two chains that run across $x$. In such a chain both ions lie near the same $x$, with Te at $a_c/2$ and Ge at $a_c/2+u_x$, so the mean electron position is $a_c/2+wu_x$. Let the hopping vary as the inverse square of bond length, and neglect transverse bending. The centre follows from the Berry phase of the filled band, $X=(a_c/2\pi)\oint i\langle u_k|\partial_ku_k\rangle\,dk$, where $u_k$ is the periodic part of the Bloch state. On a mesh of 800 $k$ points, $X$ moves from $0.500a_c$ to $0.444a_c$: electrons move towards the approaching Ge, opposite to its displacement, and add to the dipole. With $w$ held at 0.28,

$$\frac{\Delta p_x}{ea_c}\simeq2(0.0289)+2(0.056)-4(0.28)(0.0289)\simeq0.137 .$$

Then $\Delta P=\sqrt3\,\Delta p_x/\Omega\simeq42\ \mu$C/cm², and recomputing $w$ leaves 42.

On the lower branch the two distorted states have $P\simeq-145$ and $-61\ \mu$C/cm², so switching changes $P$ by about $84\ \mu$C/cm². The upper branch has $61$ and $145$, with the same difference. Subtracting $-61$ from $+61$ would give $122$, which is wrong because those values lie on different branches.

**How far this applies to real GeTe**

The lattice constant and shift are rough values for GeTe. The model gap is $2\Delta=2$ eV in the symmetric crystal and about 2.2 eV after the shift, well above the real one, which is below 1 eV. At fixed $t$, the slope of the cell dipole with Ge displacement is about $5e$ for $\Delta=1$ eV, $6.2e$ for 0.8 eV and $3.6e$ for 1.5 eV. Linear estimates of $\Delta P$ then run from about 32 to 55 $\mu$C/cm², but these values of $\Delta$ all give gaps of 1.6 eV or more. For $\Delta=0.5$ eV, a 1 eV gap, the slope is about $9.8e$ and the full model gives about 69 $\mu$C/cm². At $\Delta=1$ eV, a hopping that varies as the inverse first or third power of bond length gives about 23 or 58 instead of 42. The half quantum stays fixed through all these changes, because the gap never closes. It assumes the normal band order, with the filled p states derived from the anion. If the bands are inverted at the L points, as in SnTe, one Kramers pair is centred on the cation instead, and the set in units of $2e/A$ contains zero, as in the chain with $\Delta<0$. Including the tilting of bonds lowers 42 to about 39. The model also omits s–p mixing, π hopping, spin–orbit coupling and self-consistency, so 42 gives only the order of magnitude for GeTe.

Real GeTe also breaks the insulating assumption, because it is usually strongly p-type. A rough density of $5\times10^{20}$ cm⁻³ means 0.027 holes per cell. That is about 0.5% of the six p electrons, but not a bound on the change in $P$, since states need not contribute equally. The values above belong to the filled-band reference crystal.

Finally, an ideal undistorted (111) film with uncompensated half-quantum surface charge would have an internal field of magnitude $P/\epsilon_0$ ($4\pi P$ in Gaussian units), or about 1160 MV/cm. A rough relative permittivity of 35 reduces it to 33 MV/cm, or 3.3 V/nm. Linear response is not reliable at such a field, so this gives only a scale: the potential drop would reach the 2 eV model gap within about 0.6 nm, less than two spacings between like planes. A thicker film that stays undistorted must therefore compensate the charge, for example by carriers, adsorbed ions or a rearranged surface. A polar distortion through the whole film can also lower the field, because it changes $P$ itself. In a distorted film the surface charge also includes $\Delta P$, so the model value to be compensated is about 61 or 145 $\mu$C/cm², depending on the direction of the shift. The half quantum matters at such surfaces, although it cancels from the switched polarization.
